An Electronic Gap in Fourfold Networks without Long-Range Order, part 2

How does the electronic gap of a network in which every atom has four bonds depend on its pattern of bonds? In the Weaire-Thorpe model each of N atoms carries four orthonormal hybrids |i,a⟩ of energy zero, one per bond. V₁ couples hybrids of one atom, and V₂ couples the two hybrids h and h̄ of a bond. An isolated atom has one s level at 3V₁ and three p levels at −V₁. With

|s_i⟩ = ½ Σ_a |i,a⟩,

P = Σ_i |s_i⟩⟨s_i|, and B|h⟩ = |h̄⟩, so that B² = 1, the Hamiltonian is

H = V₁(4P − 1) + V₂B.

Equivalently, H − V₁ = 2V₁R + V₂B, with R = 2P − 1. Neither R nor B changes the length of a vector, so every level E of a network with all its bonds obeys the theorem

|E − V₁| ≥ | |V₂| − 2|V₁| |.

If |V₂| > 2|V₁|, 2N levels lie below this window. Four electrons per atom, two to a level, fill them (half filling), which guarantees a gap of at least 2(|V₂| − 2|V₁|).

Here V₁ and V₂ are both negative, the network is finite and connected, and

δ = |V₂| − 2|V₁|.

The example has V₁ = −2.5 eV, V₂ = −6.5 eV and δ = 1.5 eV. If V₂ varies as the inverse square of the bond length, which is ideally 0.235 nm, the guarantee ends at 0.268 nm.

Two disordered networks were made from a periodic diamond cell of 216 atoms by switching bonds and relaxing the positions. The "damaged" one followed 120 random switches, and the "annealed" one followed 95 more, kept mainly for lowering the elastic energy. Their levels are quoted at zero wave vector of the cell unless stated otherwise.

The guaranteed gap is 3.0 eV, but the annealed network has 4.62 eV. To find where the excess comes from, write the eigenvalue equation for a state ψ as

(E + V₁ − V₂B)ψ = 4V₁Pψ

and multiply from the left by E + V₁ + V₂B. Since B² = 1, the left side becomes a number D times ψ:

Dψ = 4V₁(E + V₁ + V₂B)Pψ,  D = (E + V₁)² − V₂².

Let σ_i = ⟨s_i|ψ⟩, so that Pψ = Σ_i σ_i|s_i⟩. Project the equation on |s_i⟩. A bond between atoms i and j contributes ½ × ½ to ⟨s_i|B|s_j⟩, so this matrix element is A_ij/4, where the adjacency matrix A has A_ij = 1 for bonded atoms and 0 otherwise. Hence

Dσ = 4V₁(E + V₁)σ + V₁V₂Aσ.

For an eigenvector of A with eigenvalue λ this reads

(E + V₁)² − 4V₁(E + V₁) = V₂² + V₁V₂λ.

The left side equals E² − 2V₁E − 3V₁² = (E − V₁)² − 4V₁², and therefore

E = V₁ ± √(4V₁² + V₂² + V₁V₂λ).

Conversely, if D ≠ 0, the formula for Dψ builds an eigenvector of H from each σ and each root. The case D = 0 with σ ≠ 0 needs E + V₁ = ±V₂ together with 4(E + V₁) + V₂λ = 0, which is possible for λ = ∓4 and for no other λ.

The range of λ follows from a sum over bonds. For a normalized eigenvector u of A,

Σ_bonds (u_i ± u_j)² = 4 ± λ,

because each atom takes part in four bonds. The sum is not negative, so λ lies between −4 and 4. The value 4 belongs to the uniform vector alone. The value −4 requires u_i = −u_j across every bond, which is possible if the atoms can be divided into two classes with bonds running between the classes and never within one. Such a network is called bipartite. A ring with an odd number of atoms makes the division impossible. Let b = 1 for a bipartite network and b = 0 otherwise.

There are also states with σ = 0, which are pure p on every atom. For them (E + V₁)ψ = V₂Bψ, so they are bonding everywhere with E = −V₁ + V₂, or antibonding everywhere with E = −V₁ − V₂. A bonding state is fixed by one amplitude for each of the 2N bonds, and these amplitudes must add to zero at each atom. That makes N conditions. A combination of the conditions with coefficients c_i vanishes identically if c_i + c_j = 0 on every bond, so there are b dependent ones, and the number of bonding p states is 2N − (N − b) = N + b. For the antibonding states the amplitude changes sign along a bond, the dependence needs c_i = c_j, and the number is N + 1.

The count is now complete. The N − 1 − b values of λ strictly between −4 and 4 give two levels each. The value λ = 4 gives one level, 3V₁ + V₂, and λ = −4, if it occurs, gives one, 3V₁ − V₂; for both of these D ≠ 0 as long as δ ≠ 0. The total is

2(N − 1 − b) + 1 + b + (N + b) + (N + 1) = 4N.

No further states exist, so the other root at λ = ±4 adds nothing beyond the p states already counted.

The gap at four electrons per atom can be read off. For δ > 0, the lower roots number N − b and lie no higher than V₁ − δ, which equals |V₁| − |V₂|, the energy of the bonding p states. Together with these N + b states they make up the 2N filled levels. The valence top is therefore at |V₁| − |V₂| in every such network, −4.0 eV in the example. The lowest empty level is the upper root for the smallest eigenvalue λ_min. Since 4V₁² + V₂² − 4V₁V₂ = δ², the gap is

G = δ + √(δ² + V₁V₂(4 + λ_min)).

For δ < 0 the lower roots number N, and the bonding p states lie above them. Half filling uses N of these N + b states. If b = 1, one is left over at the same energy and the gap is zero. If b = 0, the next level is again the upper root for λ_min. The same formula covers both cases, and by continuity it holds at δ = 0.

Diamond has rings of even length and λ_min = −4, so its gap is 2δ above the threshold and zero below it. This shows that the condition |V₂| > 2|V₁| cannot be weakened if it is to serve for every fourfold network. For a particular network it can be more than is needed. Diagonalizing A for the annealed network gives λ_min = −3.539, and

G = 1.5 + √(2.25 + 16.25 × 0.461) = 1.5 + 3.12 = 4.62 eV.

The damaged network has λ_min = −3.426 and G = 4.90 eV. The increase over diamond comes from the conduction edge. In diamond the lowest empty state is an s wave that changes sign across every bond. Odd rings do not permit this alternation, and the state is pushed up from −1.0 eV to 0.62 eV in the annealed network.

The difference is clearest near the threshold. With V₁ held at −2.5 eV, |V₂/V₁| = 2.5 gives gaps of 2.50 eV in diamond and 4.21 eV in the annealed network. At a ratio of 2.0 they are zero and 2.40 eV, and at 1.5 they are zero and 1.18 eV. The disordered network is thus still gapped where the general guarantee has ended.

This bonus need not survive in a very large network. Suppose the network contains diamond-like regions of every size. In a region of radius L, take u alternating in sign with a magnitude that falls smoothly to zero at the edge. Neighbouring magnitudes differ by an amount of order 1/L, so the sum of (u_i + u_j)² is of order 1/L² relative to the norm, and λ_min approaches −4. The gap then falls to 2δ above the threshold and to zero below it. The bound of the first half holds in either case.

Ion damage also breaks bonds, and then the hypothesis of the theorem fails. Severing one bond adds −V₂(|h⟩⟨h̄| + |h̄⟩⟨h|) to H, an operator with one positive and one negative eigenvalue and otherwise zeros. Each of these two parts can change the number of levels below a given energy by at most one, the first downward and the second upward. The number below any energy in the old gap was 2N and is now between 2N − 1 and 2N + 1, so at most two levels can lie inside.

Their energy can be found on a network without rings. Look for a state at E = 0 that starts with amplitude 1 on a dangling hybrid and vanishes on the other three hybrids of that atom. The equation for the dangling hybrid holds, since its neighbours on the atom have zero amplitude. For each of the other three it reads V₁ + V₂y = 0, where y is the amplitude at the far end of the bond, so y = −V₁/V₂. The same step repeats outward. In generation n there are 3ⁿ hybrids, each with amplitude (−V₁/V₂)ⁿ, and the squared norm is

Σ_n (3V₁²/V₂²)ⁿ = 1/(1 − 3V₁²/V₂²).

The state is bound if |V₂| > √3|V₁|, which holds throughout the regime of the theorem. The share of the electron on the dangling hybrid is

1 − 3(2.5/6.5)² = 0.556.

When one bond of the annealed network is removed and H is diagonalized, two levels appear in the former gap, at 3.98 and 4.00 eV above the valence top. Measured from the hybrid energy they lie at −0.02 and 0.00 eV. Their weights on the two severed hybrids together are 0.54 and 0.56. For this bond the ringless solution accounts for both the energy and the weight. Rings, which that solution lacks, can shift each end state separately and also couple the two, and for most bonds the departures are larger. Each of the 432 bonds, when cut, gives two levels in the gap, but these lie anywhere between −0.31 and 0.27 eV, and their splitting has a median of 0.12 eV and reaches 0.53 eV. In diamond with the same couplings, E = 0 lies above the conduction edge at −1.0 eV, so there the ringless solution does not give a level in the gap. At these couplings a cut bond in the infinite diamond network binds no gap level at all, whereas dangling bonds in real silicon do give gap levels; the model is no guide to their position. For the bond first cut in the annealed network, the gap at half filling drops from 4.62 to 0.02 eV, although only one bond in 432 is missing. The rest of the spectrum keeps its wide separation, so in this network the defect places two states in a gap and does not destroy the bands. Electron repulsion, which the model leaves out, would alter the energies of these states according to how many electrons they hold.

A network can keep all its bonds and still be badly strained. The Weaire-Thorpe Hamiltonian doesn't see this, because it assigns four orthogonal hybrids to an atom whatever the angles. To include the angles, let each hybrid point along its actual bond, with unit vector u:

|h⟩ = ½|s⟩ + (√3/2) u·|p⟩.

The s and p orbitals keep the energies 3V₁ and −V₁, and V₂ couples the two hybrids of each bond. In ideal diamond this is the original Hamiltonian. Two hybrids of one atom whose bonds make an angle θ now have the overlap

o = (1 + 3 cos θ)/4,

which vanishes at cos θ = −1/3, the tetrahedral angle of 109.5°.

The proof can be carried over. Let T be the operator that turns the label of each hybrid into the actual orbital combination. The bond term is V₂TBT†, where T† is the adjoint of T. If m is the smallest eigenvalue of the overlap matrix T†T, then T and T† each shorten a vector by no more than the factor √m, and B doesn't change its length. Hence

|E − V₁| ≥ m|V₂| − 2|V₁|

when the right side is positive. The example requires m > 5.0/6.5 = 0.769. A single pair of hybrids with overlap o already forces m ≤ 1 − |o|, so the guarantee needs |o| < 0.231 for every pair. This means −0.641 < cos θ < −0.026, or bond angles between about 91° and 130°. The condition is necessary for this guarantee but not sufficient.

The networks made here lie far outside it. Their root-mean-square deviation from the tetrahedral angle is 29° for the damaged one and 26° for the annealed one. Diagonalization with the actual bond directions, all couplings still at full strength, gives half-filling gaps of 0.01 and 0.04 eV. Letting the coupling fall as the inverse square of the length gives 0.02 and 0.07 eV. The longest bonds, 0.40 and 0.34 nm, also exceed the limit of 0.268 nm found earlier. The shortest bonds are 0.06 and 0.11 nm, bond angles run from under 10° to nearly 180°, and 94 and 64 pairs of atoms that are not bonded lie closer than one bond length, so these geometries are not those of a real solid.

One more effect has to be sized, the sideways or π coupling between p orbitals of bonded atoms, which the model omits. Take V_π = −0.8 eV as a rough value. For a bond along u it couples the p components perpendicular to u through the matrix V_π(1 − uuᵀ). In diamond the four bonds of an atom give Σuuᵀ = 4/3 times the unit matrix, so

Σ(1 − uuᵀ) = 4 − 4/3 = 8/3.

The bonding p state that is uniform on each sublattice has opposite p vectors on neighbouring atoms. The π term therefore shifts it by −(8/3)V_π = 2.13 eV, upward. The alternating s state at −1.0 eV has no p part and doesn't move. The computed gap of the diamond cell falls from 3.00 to 0.87 eV, which is the full difference. With π coupling added and scaled by length in the same way, the damaged and annealed networks have gaps of 0.02 and 0.03 eV. Such small values are not converged: in the annealed cell they vary between about 0.02 and 0.06 eV with the wave vector of the cell, and with π coupling the filled and empty bands overlap slightly when these wave vectors are taken together. In the annealed case the 41 level spacings centred on half filling have a mean of 0.033 eV, so this cell shows no gap that could be told from the spacing of its levels. The separation of 0.03 eV at half filling is also below the thermal energy of 0.075 eV at 873 K, a rough anneal temperature.

Set beside real silicon, the parameters give a valence band of reasonable width, but the disordered geometry is unrealistic. The model's valence band runs from 3V₁ + V₂ to V₂ − V₁, a width of 4|V₁| = 10 eV, against roughly 12 eV in the crystal; the π coupling widens it to 12.1 eV. The crystal's gap is roughly 1.1 eV. The 0.87 eV found with π coupling is close to it, but this is no test of the model, because a change of 0.1 eV in the rough value of V_π moves that result by 0.27 eV. The two gaps also differ in kind: both edges of the model's gap lie at zero wave vector, whereas the gap of silicon is indirect. Well-annealed amorphous silicon has a spread of bond angles of roughly 10° and a gap somewhat above that of the crystal. The spread of 26° here is far from typical, and so are the bond lengths, which vary by 15 %. The assumption that such strain breaks is the orthogonality of the four hybrids, and in the annealed network its loss moves the gap from 4.62 to 0.04 eV. The closed gap is therefore a result for severely strained networks and no prediction for a good amorphous film. What the theorem establishes is narrower: within the Weaire-Thorpe model, the loss of long-range order cannot by itself close the gap when |V₂| > 2|V₁|. Broken bonds, bent bonds and omitted couplings can, and each has to be judged separately.
